# Maxwell Garnett Resonance of a Film of Drude Spheres: a program that tests the result

```python
# RESULT UNDER TEST: lossless Drude spheres (eps = 1 - wp^2/w^2) filling a
# fraction f of vacuum have, in Maxwell Garnett theory, a pole of the effective
# permittivity at w0 = wp*sqrt((1-f)/3).
# Symbols: wp plasma energy, w photon energy, gamma damping energy (all eV);
# b sphere radius, c outer radius of an oxide shell, d film thickness (nm);
# alpha polarizability (a volume), lam = local field per unit dipole,
# s = (w/wp)^2. Dipole fields use Gaussian-type units.
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import erfc

HBARC = const.hbar * const.c / const.e * 1e9          # eV nm
HARTREE = const.physical_constants['Hartree energy in eV'][0]


def drude(w, wp, gamma=0.0):
    return 1 - wp**2 / (w**2 + 1j * gamma * w) if gamma else 1 - wp**2 / w**2


def pole_energy(wp, f):
    return wp * np.sqrt((1 - f) / 3)


def mixture(eps, f):
    beta = (eps - 1) / (eps + 2)
    return 1 + 3 * f * beta / (1 - f * beta)


def matched_polarizability(eps_core, eps_shell, b, c):
    """Solve the four boundary equations of a coated sphere in a unit field."""
    matrix = np.array([
        [b, -b, -1 / b**2, 0],
        [eps_core, -eps_shell, 2 * eps_shell / b**3, 0],
        [0, c, 1 / c**2, -1 / c**2],
        [0, eps_shell, -2 * eps_shell / c**3, 2 / c**3]])
    return np.linalg.solve(matrix, np.array([0, 0, -c, -1.0]))[3]


def local_fields(pos, eta):
    """Ewald field tensors at sites in a periodic unit cube of equal dipoles,
    with zero macroscopic field."""
    count = len(pos)
    unit = np.eye(3)
    field = np.tile(4 * eta**3 / (3 * np.sqrt(np.pi)) * unit, (count, 1, 1))
    diff = pos[:, None] - pos[None]
    for shift in itertools.product((-1, 0, 1), repeat=3):
        r = diff + np.array(shift)
        r2 = np.sum(r**2, axis=2)
        if shift == (0, 0, 0):
            np.fill_diagonal(r2, np.inf)
        dist = np.sqrt(r2)
        gauss = 2 * eta / np.sqrt(np.pi) * np.exp(-eta**2 * r2) / r2
        screened = erfc(eta * dist) / dist**3
        iso = screened + gauss
        along = 3 * screened / r2 + gauss * (2 * eta**2 + 3 / r2)
        field += np.einsum('ij,ija,ijb->iab', along, r, r)
        field -= iso.sum(axis=1)[:, None, None] * unit
    m = np.array([v for v in itertools.product(range(-7, 8), repeat=3) if any(v)])
    k = 2 * np.pi * m
    k2 = np.sum(k**2, axis=1)
    phase = np.exp(1j * pos @ k.T)
    weight = 4 * np.pi * np.exp(-k2 / (4 * eta**2)) / k2
    coef = np.real(phase * np.conj(phase.sum(axis=0))) * weight
    outer = (k[:, :, None] * k[:, None, :]).reshape(-1, 9)
    return field - (coef @ outer).reshape(count, 3, 3)


def random_spheres(count, b, rng):
    pos = np.empty((0, 3))
    while len(pos) < count:
        trial = rng.random(3)
        gap = pos - trial
        gap -= np.round(gap)
        if np.all(np.sum(gap**2, axis=1) > 4 * b**2):
            pos = np.vstack([pos, trial])
    return pos


def disorder(f, rng, count=150, runs=12):
    """Mean and standard deviation of s for random hard spheres, dipoles only."""
    b3 = 3 * f / (4 * np.pi * count)
    first, second = [], []
    for _ in range(runs):
        g = local_fields(random_spheres(count, b3**(1 / 3), rng), 5.0)
        first.append(np.mean(np.trace(g, axis1=1, axis2=2)) / 3)
        second.append(np.mean(np.sum(g**2, axis=(1, 2))) / 3)
    mean = np.mean(first)
    spread = np.sqrt(np.mean(second) - mean**2)
    return (1 - b3 * mean) / 3, b3 * spread / 3


def retarded_sphere(wp, b):
    """Lossless dipole resonance of one sphere with full retardation."""
    def mismatch(w):
        eps = drude(w, wp)
        x = w * b / HBARC
        kappa = np.sqrt(-eps)
        y = kappa * x
        inside = np.sinh(y) / y - np.cosh(y)
        slope_in = kappa * (np.cosh(y) / y - np.sinh(y) / y**2 - np.sinh(y))
        outside = np.cos(x) / x + np.sin(x)
        slope_out = -np.sin(x) / x - np.cos(x) / x**2 + np.cos(x)
        return x * (slope_in / (eps * inside) - slope_out / outside)
    single = wp / np.sqrt(3)
    return brentq(mismatch, 0.8 * single, single)


def slab(w, eps, d):
    """Reflectance and transmittance of a free-standing film, normal incidence."""
    n = np.sqrt(eps + 0j)
    delta = n * w * d / HBARC
    t = 1 / (np.cos(delta) - 0.5j * (n + 1 / n) * np.sin(delta))
    r = 0.5j * (n - 1 / n) * np.sin(delta) * t
    return abs(r)**2, abs(t)**2


def coated_core_permittivity(f, eps2, b, c):
    q = (b / c)**3
    big_f = f / q
    a_term = eps2 + 2 - big_f * (eps2 - 1)
    b_term = q * (2 * (eps2 - 1) - big_f * (1 + 2 * eps2))
    return eps2 * (b_term - 2 * a_term) / (a_term + b_term)


# Rough inputs, typical of small aluminium spheres
wp, b, f, d = 15.0, 5.0, 0.10, 50.0
gamma_bulk, shell, eps_oxide = 0.6, 2.0, 3.0
w0 = pole_energy(wp, f)
single = wp / np.sqrt(3)

# Sphere polarizability from boundary equations
for eps in (-5.0, -1.3, 4.0):
    solved = matched_polarizability(eps, 1.0, 1.3, 1.9)
    assert np.isclose(solved, 1.3**3 * (eps - 1) / (eps + 2), rtol=1e-10)

# Lorentz field on a cubic lattice, for two divisions of the Ewald sum
lam_values = [local_fields(np.zeros((1, 3)), eta)[0] for eta in (2.0, 3.0)]
for tensor in lam_values:
    assert np.allclose(tensor, 4 * np.pi / 3 * np.eye(3), atol=1e-5)
lam = lam_values[0][0, 0]

# Resonance from numerical polarizability and numerical lattice field, dipoles
# only: higher multipoles, left out here, lower the pole of a dense lattice
worst = 0.0
for frac in (0.02, 0.10, 0.25, 0.45):
    rad = (3 * frac / (4 * np.pi))**(1 / 3)
    root = brentq(lambda w: 1 / matched_polarizability(
        drude(w, wp), 1.0, rad, 1.2 * rad) - lam, 0.1 * wp, 0.9 * wp)
    worst = max(worst, abs(root / pole_energy(wp, frac) - 1))
    # effective permittivity from the same numerical ingredients
    eps = drude(0.7 * wp, wp)
    alpha = matched_polarizability(eps, 1.0, rad, 1.2 * rad)
    direct = 1 + 4 * np.pi * alpha / (1 - lam * alpha)
    assert np.isclose(direct, mixture(eps, frac), rtol=1e-4)
assert worst < 1e-5

# Zero of the mixture and condition on the sphere permittivity
w_zero = brentq(lambda w: mixture(drude(w, wp), f), 1.01 * w0, 0.95 * wp)
assert np.isclose(w_zero, wp * np.sqrt((1 + 2 * f) / 3), rtol=1e-9)
assert np.isclose(drude(w0, wp), -(2 + f) / (1 - f), rtol=1e-12)

# Damping: free-electron density implied by wp gives the Fermi speed
omega_p = wp * const.e / const.hbar
density = const.epsilon_0 * const.m_e * omega_p**2 / const.e**2
v_fermi = const.hbar * (3 * np.pi**2 * density)**(1 / 3) / const.m_e
gamma_surface = const.hbar * v_fermi / (b * 1e-9) / const.e
gamma = gamma_bulk + gamma_surface
energy = np.arange(6.0, 12.0, 0.001)
eps_film = mixture(drude(energy, wp, gamma), f)
oscillator = 1 + f * wp**2 / (w0**2 - energy**2 - 1j * gamma * energy)
assert np.allclose(eps_film, oscillator, rtol=1e-9)
w_peak = energy[np.argmax(eps_film.imag)]

# Slab optics against propagation of the wave equation
for w_test in (7.5, 9.0):
    e_test = mixture(drude(w_test, wp, gamma), f)
    k = w_test / HBARC
    prop = expm(np.array([[0, 1], [-k**2 * e_test, 0]]) * d)
    lhs = np.column_stack([prop @ np.array([1, -1j * k]), [-1, -1j * k]])
    r_num, t_num = np.linalg.solve(lhs, -prop @ np.array([1, 1j * k]))
    assert np.allclose(slab(w_test, e_test, d),
                       (abs(r_num)**2, abs(t_num)**2), rtol=1e-7)
_, trans = slab(energy, eps_film, d)
w_dip = energy[np.argmin(trans)]

# In Maxwell Garnett theory a very thin, weakly damped film absorbs most at the pole
refl_thin, trans_thin = slab(energy, mixture(drude(energy, wp, 0.05), f), 0.01)
w_thin = energy[np.argmax(1 - refl_thin - trans_thin)]
assert abs(w_thin - w0) < 0.01

# Disorder of point dipoles: mean unchanged, dilute spread sqrt(f)/6 (sampling
# error about 4 %); higher multipoles, left out here, increase the spread
rng = np.random.default_rng(7)
mean_dilute, spread_dilute = disorder(0.01, rng)
assert np.isclose(mean_dilute, (1 - 0.01) / 3, rtol=1e-5)
assert abs(spread_dilute / (np.sqrt(0.01) / 6) - 1) < 0.12
mean_s, spread_s = disorder(f, rng)
assert np.isclose(mean_s, (w0 / wp)**2, rtol=1e-5)
spread_ev = wp * spread_s / (2 * np.sqrt(mean_s))

# Retardation: exact dipole condition against its small-sphere expansion
w_small = retarded_sphere(wp, 1.0)
x_small = w_small / HBARC
assert abs((1 - w_small / single) / (0.4 * x_small**2) - 1) < 0.03
w_retarded = retarded_sphere(wp, b)

# Oxide: closed formula against the numerically solved coated sphere
c = b + shell
eps_core = coated_core_permittivity(f, eps_oxide, b, c)
alpha_coated = matched_polarizability(eps_core, eps_oxide, b, c)
assert np.isclose(alpha_coated * f / b**3, 1.0, rtol=1e-9)
w_oxide = wp / np.sqrt(1 - eps_core)

print(f"plasma energy: {wp:.2f} eV")
print(f"sphere radius: {b:.1f} nm")
print(f"filling fraction: {f:.2f}")
print(f"film thickness: {d:.1f} nm")
print(f"centre spacing on a cubic lattice: {b*(4*np.pi/(3*f))**(1/3):.2f} nm")
print(f"single-sphere resonance: {single:.3f} eV")
print(f"film pole w0: {w0:.3f} eV")
print(f"film pole w0: {w0/HARTREE:.4f} hartree")
print(f"vacuum wavelength at w0: {2*np.pi*HBARC/w0:.1f} nm")
print(f"shift from single sphere: {w0-single:.3f} eV")
print(f"sphere permittivity at w0: {drude(w0, wp):.4f}")
print(f"zero of film permittivity: {w_zero:.3f} eV")
for frac in (0.05, 0.20, 0.30):
    print(f"pole at f = {frac:.2f}: {pole_energy(wp, frac):.3f} eV")
print(f"largest relative error, numerical dipole pole vs law: {worst:.1e}")
print(f"lattice local field / (4 pi/3): {lam/(4*np.pi/3):.7f}")
print(f"Maxwell Garnett thin-film absorption peak (0.01 nm, damping 0.05 eV): {w_thin:.3f} eV")
print(f"electron density from wp: {density:.3e} m^-3")
print(f"Fermi speed: {v_fermi:.3e} m/s")
print(f"bulk damping: {gamma_bulk:.2f} eV")
print(f"surface damping: {gamma_surface:.3f} eV")
print(f"total damping: {gamma:.3f} eV")
print(f"peak of Maxwell Garnett Im eps_eff with damping: {w_peak:.3f} eV")
print(f"height of that peak: {eps_film.imag.max():.2f}")
print(f"transmittance minimum of the Maxwell Garnett film: {w_dip:.3f} eV")
print(f"transmittance there: {trans.min():.2e}")
print(f"dipole disorder, f = 0.01: spread of s, computed: {spread_dilute:.4f}")
print(f"dipole disorder, f = 0.01: spread of s, sqrt(f)/6: {np.sqrt(0.01)/6:.4f}")
print(f"dipole disorder, example: mean of s: {mean_s:.4f}")
print(f"dipole disorder, example: spread of s, computed: {spread_s:.4f}")
print(f"dipole disorder, example: spread of s, sqrt(f)/6: {np.sqrt(f)/6:.4f}")
print(f"dipole disorder, example: spread in energy: {spread_ev:.2f} eV")
print(f"size parameter x at retarded resonance: {w_retarded*b/HBARC:.3f}")
print(f"retarded single-sphere resonance: {w_retarded:.3f} eV")
print(f"retardation shift, single sphere: {w_retarded-single:.3f} eV")
print(f"oxide thickness: {shell:.1f} nm")
print(f"oxide permittivity: {eps_oxide:.1f}")
print(f"filling fraction including oxide: {f*(c/b)**3:.3f}")
print(f"core permittivity at oxide-coated pole: {eps_core:.3f}")
print(f"oxide-coated film pole: {w_oxide:.3f} eV")
print(f"oxide shift: {w_oxide-w0:.3f} eV")
print("tests ok")
```

Output:

```
plasma energy: 15.00 eV
sphere radius: 5.0 nm
filling fraction: 0.10
film thickness: 50.0 nm
centre spacing on a cubic lattice: 17.36 nm
single-sphere resonance: 8.660 eV
film pole w0: 8.216 eV
film pole w0: 0.3019 hartree
vacuum wavelength at w0: 150.9 nm
shift from single sphere: -0.444 eV
sphere permittivity at w0: -2.3333
zero of film permittivity: 9.487 eV
pole at f = 0.05: 8.441 eV
pole at f = 0.20: 7.746 eV
pole at f = 0.30: 7.246 eV
largest relative error, numerical dipole pole vs law: 4.3e-07
lattice local field / (4 pi/3): 0.9999990
Maxwell Garnett thin-film absorption peak (0.01 nm, damping 0.05 eV): 8.216 eV
electron density from wp: 1.632e+29 m^-3
Fermi speed: 1.957e+06 m/s
bulk damping: 0.60 eV
surface damping: 0.258 eV
total damping: 0.858 eV
peak of Maxwell Garnett Im eps_eff with damping: 8.205 eV
height of that peak: 3.20
transmittance minimum of the Maxwell Garnett film: 8.365 eV
transmittance there: 8.01e-03
dipole disorder, f = 0.01: spread of s, computed: 0.0171
dipole disorder, f = 0.01: spread of s, sqrt(f)/6: 0.0167
dipole disorder, example: mean of s: 0.3000
dipole disorder, example: spread of s, computed: 0.0449
dipole disorder, example: spread of s, sqrt(f)/6: 0.0527
dipole disorder, example: spread in energy: 0.62 eV
size parameter x at retarded resonance: 0.215
retarded single-sphere resonance: 8.501 eV
retardation shift, single sphere: -0.159 eV
oxide thickness: 2.0 nm
oxide permittivity: 3.0
filling fraction including oxide: 0.274
core permittivity at oxide-coated pole: -4.691
oxide-coated film pole: 6.288 eV
oxide shift: -1.928 eV
tests ok
```
